**Berry-phase electric enthalpy on a k mesh: dielectric constant with local fields and critical field**

For a two-sheet layered model (period a, sheet spacing d, cell volume Ω, hoppings t₁ and t₂, levels ∓δ, Hartree kernel U = 4πe²d(a−d)/Ω), the program minimizes F = ⟨H⟩ + ½Uq² + eEaφ/2π on N k points, where φ is the discrete Berry phase, q the charge transfer and E the macroscopic field. The results are ε = 1 + (4πe²/Ω)[Π_xx − UΠ_nx²/(1+UΠ_nn)] with mesh error of order N⁻², and loss of the minimum at e|E_c|/Δk = E_g + Δk[(ħ/2)√(E_g/μ) − sgn(E)·2δUΠ_nx/(1+UΠ_nn)] + O(Δk²), with Δk = 2π/(Na), E_g the minimum direct gap, μ the reduced mass and Π the static interband response sums. It asserts U against a reciprocal-space sum, the gradient and Hessian against finite differences, the 2π winding of φ around an overlap zero, and ε, the Wannier centre and Π_nx against a real-space slab with the full sheet Coulomb interaction. It also asserts the minimized ε against the mesh formula, the N⁻² error ratio, the absence of a local-field effect in a symmetric model, a ratio near 4 between the remainders of the E_c formula at N = 128 and 256, the ±E asymmetry of E_c, the phase and width of the soft mode, the decay and growth rates of the descent at 0.97 and 1.03 E_c, the barrier and the runaway. The output gives ε = 2.9136 with local fields and 3.2052 without. The ratio eE_cNa/E_g is 5.21, 6.16, 6.48, 6.41 and 6.35 for N = 16 to 256, approaching 2π from above at large N, and E_c = 6.33 MV/cm at N = 64. This field is set by the mesh, falling as 1/N at leading order, and is not a breakdown field of the material.

## Check in Python

```python
# Berry-phase electric enthalpy on an N-point k mesh (Gaussian units; eV, Angstrom).
# Model: charged sheets A (x=0, level -dl), B (x=d, level +dl), period a, area Ar per cell,
# Om=Ar*a, hoppings t1 (in cell), t2 (between cells), one spinless electron per cell.
# F = mean<u|H|u> + U q^2/2 + eE*a*phi/(2 pi), phi=-Im ln prod<u_j|u_j+1>, q=n_B-n_B(0),
# U = 4 pi e^2 d(a-d)/Om is the G!=0 Hartree (local-field) kernel, E the macroscopic field.
# Claims: eps = 1+(4 pi e^2/Om)[Pxx-U Pnx^2/(1+U Pnn)] with mesh error ~1/N^2; the minimum is
# lost at e|Ec|/dk = Eg+(dk/2)sqrt(Eg hbar^2/mu)-sign(E) 2 dl U dk Pnx/(1+U Pnn)+O(dk^2),
# dk=2 pi/(N a), Eg minimum direct gap, mu reduced mass; on fine meshes the bifurcation is subcritical.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
pi = np.pi
e2 = sc.e/(4*pi*sc.epsilon_0)*1e10
hb2m = sc.hbar**2/(2*sc.m_e)/sc.e*1e20
a, d0, Ar, t1, t2, dl, eta = 4.0, 1.6, 16.0, 2.0, 1.25, 1.0, 0.5
Om = Ar*a
kernel = lambda d: 4*pi*e2*d*(a-d)/Om
U0 = kernel(d0)
rng = np.random.default_rng(1)
ov = lambda x, y: np.sum(x.conj()*y, 1)
me = lambda x, H, y: np.einsum('ja,jab,jb->j', x.conj(), H, y)
comp = lambda u: np.stack([-u[:, 1].conj(), u[:, 0].conj()], 1)
def move(u, z):
    w = u+z[:, None]*comp(u)
    return w/np.linalg.norm(w, axis=1)[:, None]

class Model:
    def __init__(s, N, U=U0, d=d0, ta=t1, tb=t2):
        s.N, s.U, s.dk = N, U, 2*pi/(N*a)
        s.k = k = s.dk*np.arange(N)
        s.H = np.zeros((N, 2, 2), complex); s.dH = s.H.copy()
        p, m = np.exp(1j*k*d), np.exp(1j*k*(d-a))
        s.H[:, 0, 0], s.H[:, 1, 1] = -dl, dl
        s.H[:, 0, 1] = -ta*p-tb*m; s.H[:, 1, 0] = s.H[:, 0, 1].conj()
        s.dH[:, 0, 1] = -1j*(ta*d*p+tb*(d-a)*m); s.dH[:, 1, 0] = s.dH[:, 0, 1].conj()
        s.W = np.array([1, np.exp(-2j*pi*d/a)])
        w, v = np.linalg.eigh(s.H)
        s.v, s.gap = v[:, :, 0].copy(), w[:, 1]-w[:, 0]
        s.n0 = np.mean(abs(s.v[:, 1])**2)
    def nxt(s, u):
        r = np.roll(u, -1, 0); r[-1] = r[-1]*s.W
        return r
    def phi(s, u): return -np.angle(np.prod(ov(u, s.nxt(u))))
    def F(s, u, eE, phi=None):
        q = np.mean(abs(u[:, 1])**2)-s.n0
        phi = s.phi(u) if phi is None else phi
        return np.mean(me(u, s.H, u).real)+0.5*s.U*q*q+eE*a*phi/(2*pi)
    def links(s, u):
        c = comp(u); un, cn = s.nxt(u), s.nxt(c); S = ov(u, un)
        A, B = ov(u, cn)/S, ov(c, un)/S
        return c, np.roll(A, 1), B, ov(c, cn)/S-A*B
    def grad(s, u, eE, hess=False):
        c, A, B, D = s.links(u)
        v = s.U*(np.mean(abs(u[:, 1])**2)-s.n0); n = c[:, 1].conj()*u[:, 1]
        g = me(c, s.H, u)+v*n+eE*1j*(B-A.conj())/(2*s.dk)
        if not hess: return g
        lam, j = eE/s.dk, np.arange(s.N)
        K = np.zeros((s.N, s.N), complex); K[j, (j+1) % s.N] = 0.5j*lam*D
        K = K+K.conj().T
        K[j, j] = (me(c, s.H, c)-me(u, s.H, u)).real+v*(abs(c[:, 1])**2-abs(u[:, 1])**2)
        C = np.diag(-0.5j*lam*(A**2-B.conj()**2))
        M = np.block([[K.real+C.real, -K.imag-C.imag], [K.imag-C.imag, K.real-C.real]])
        m = np.r_[n.real, n.imag]
        return g, M+2*s.U/s.N*np.outer(m, m)      # N*F2 = v.M.v, v=(Re z, Im z)
    def step(s, u, eE): return move(u, -eta*s.grad(u, eE)/s.gap)
    def descend(s, eE):
        u = s.v
        for it in range(3000):
            if abs(s.grad(u, eE)).max() < 1e-13: return u
            u = s.step(u, eE)
        raise AssertionError("descent did not converge")
    def newton(s, u, eE):
        for it in range(20):
            g, M = s.grad(u, eE, True)
            if abs(g).max() < 1e-11: return u, M
            v = -np.linalg.solve(M, np.r_[g.real, g.imag])
            if abs(v).max() > 1: break
            u = move(u, v[:s.N]+1j*v[s.N:])
        return None, None
    def critical(s, sign=1):
        scale = s.gap.min()*s.dk; E, dE, u = 0.0, 0.25*scale, s.v
        while dE > 1e-6*scale:
            try:
                w, M = s.newton(u, sign*(E+dE))
                ok = w is not None and abs(ov(comp(u), w)).max() < 0.2
                if ok: np.linalg.cholesky(M)
            except np.linalg.LinAlgError:
                ok = False
            if ok: E, u = E+dE, w
            else: dE /= 2
            assert E < 3*scale
        return E, u
    def response(s, discrete):
        c, A, B, D = s.links(s.v); n = c[:, 1].conj()*s.v[:, 1]
        x = 1j*(B-A.conj())/(2*s.dk) if discrete else -1j*me(c, s.dH, s.v)/s.gap
        P = lambda f, g: 2*np.mean((f.conj()*g).real/s.gap)
        xx, nx, nn = P(x, x), P(n, x), P(n, n)
        return xx, nx, nn, 1+4*pi*e2/Om*(xx-s.U*nx**2/(1+s.U*nn))
    def eps_min(s, eE=1e-4):
        dx = a/(2*pi)*(s.phi(s.descend(eE))-s.phi(s.descend(-eE)))
        return 1-4*pi*e2/Om*dx/(2*eE)

# local-field kernel from the reciprocal-space sum
G = 2*pi/a*np.arange(1, 10**6)
assert abs(4*pi*e2/Om*2*np.sum((2-2*np.cos(G*d0))/G**2)/U0-1) < 1e-5
# gradient and Hessian against finite differences at a non-stationary point
m = Model(8); cr = lambda n: rng.normal(size=n)+1j*rng.normal(size=n)
u = move(m.v, 0.1*cr(8)); g, M = m.grad(u, 0.1, True)
for _ in range(6):
    z = cr(8); v = np.r_[z.real, z.imag]; t = 1e-4
    Fp, F0, Fm = (8*m.F(move(u, x*z), 0.1) for x in (t, 0, -t))
    assert abs((Fp-Fm)/(2*t)-2*np.vdot(z, g).real) < 1e-4
    assert abs((Fp+Fm-2*F0)/t**2-2*v@M@v) < 1e-3
# winding round the zero of one overlap
m = Model(16); c7 = comp(m.v)[7]; r = 0.3*abs(np.vdot(c7, m.v[9])/np.vdot(m.v[7], m.v[9]))
ph = []
for t in np.linspace(0, 2*pi, 400):
    u = m.v.copy(); u[8] = (c7+r*np.exp(1j*t)*m.v[7])/np.sqrt(1+r*r); ph.append(m.phi(u))
ph = np.unwrap(ph); wind = (ph[-1]-ph[0])/(2*pi)
assert abs(wind+1) < 1e-9
# real-space slab with the full sheet Coulomb kernel in a fixed displacement field
def slab(Mc):
    x = np.repeat(a*np.arange(Mc), 2)+np.tile([0, d0], Mc)
    hop = -np.tile([t1, t2], Mc)[:-1]
    w, p = np.linalg.eigh(np.diag(np.tile([-dl, dl], Mc))+np.diag(hop, 1)+np.diag(hop, -1))
    pr = (p[:, :Mc, None]*p[:, None, Mc:]).reshape(2*Mc, -1)
    chi = 2*(pr/(w[:Mc, None]-w[None, Mc:]).ravel())@pr.T
    V = -2*pi*e2/Ar*abs(x[:, None]-x[None, :])
    dn = np.linalg.solve(np.eye(2*Mc)-chi@V, chi@x)
    return np.array([-e2*x@dn, x@np.sum(p[:, :Mc]**2, 1)-a*Mc*(Mc-1)/2,
                     -np.tile([0., 1.], Mc)@chi@x])
pol, xbar_slab, nx_slab = (slab(50)-slab(40))/10
eps_slab = 1/(1-4*pi*pol/Om)
Pxx, Pnx, Pnn, eps = Model(400).response(False)
eps_nlf = 1+4*pi*e2/Om*Pxx
ma, mb = Model(512), Model(1024)
xbar = a/(2*pi)*(4*mb.phi(mb.v)-ma.phi(ma.v))/3
assert abs(eps-eps_slab) < 1e-6 and abs(eps_nlf-eps_slab) > 1e-2
assert abs(xbar-xbar_slab) < 1e-6 and abs(Pnx-nx_slab) < 1e-7
Ns = (16, 32, 64, 128, 256); epsN = {}
for N in Ns:
    m = Model(N); epsN[N] = m.eps_min()
    assert abs(epsN[N]-m.response(True)[3]) < 2e-5
ratio_eps = (epsN[64]-eps_slab)/(epsN[128]-eps_slab); rich = (4*epsN[256]-epsN[128])/3
assert 3.6 < ratio_eps < 4.4 and abs(rich-eps_slab) < 1e-4
sym = [Model(32, U=x, d=a/2, ta=1.5, tb=1.5).eps_min() for x in (0.0, kernel(a/2))]
assert abs(sym[0]-sym[1]) < 1e-5
# gap, reduced mass, critical fields
Eg = 2*np.hypot(dl, t1-t2); beta = 2*t1*t2*a*a/Eg
gp = mb.gap
assert abs(gp.min()-Eg) < 1e-12 and gp.argmin() == 512
assert abs((gp[513]+gp[511]-2*gp[512])/mb.dk**2/(2*beta)-1) < 1e-4
osc, lf = np.sqrt(Eg*beta/2), 2*dl*U0*Pnx/(1+U0*Pnn)
Ec, lam, pred = {}, {}, {}
for N in Ns:
    m = Model(N); Ec[N], uc = m.critical(); lam[N] = Ec[N]/m.dk
    pred[N] = Eg+m.dk*(osc-lf)
    assert 0.5 < lam[N]/Eg < 1.5
    if N == 128: m1, u1 = m, uc
ratio_c = (lam[128]-pred[128])/(lam[256]-pred[256])
assert 3 < ratio_c < 5 and abs(lam[256]-pred[256]) < 0.25*abs(lam[256]-Eg)
dk = m1.dk; asym = m1.critical(-1)[0]/dk-lam[128]
mz = Model(128, U=0.0); asym0 = (mz.critical(-1)[0]-mz.critical(1)[0])/dk
assert abs(asym/(2*lf*dk)-1) < 0.15 and abs(asym0) < 0.1*abs(asym)
# soft mode
w, vec = np.linalg.eigh(m1.grad(u1, Ec[128], True)[1]); z = vec[:128, 0]+1j*vec[128:, 0]
theta = np.angle(np.sum(z.conj()*np.roll(z, -1)*m1.links(u1)[3]))
k2 = np.sum(abs(z)**2*(m1.k-pi/a)**2); k2p = 0.5*dk*np.sqrt(Eg/(2*beta))
assert abs(w[0]) < 1e-3 and abs(theta-pi/2) < 0.02 and abs(k2/k2p-1) < 0.15
# decay below, growth above, barrier, runaway
rates = {}
for f, seed in ((0.97, 1e-4), (1.03, 1e-9)):
    eE = f*Ec[128]; us, M = m1.newton(u1 if f < 1 else ulow, eE)
    mu_min = eigh(M, np.diag(np.r_[m1.gap, m1.gap]), eigvals_only=True)[0]
    u = move(us, seed*cr(128)/16); dev = []
    for it in range(800):
        u = m1.step(u, eE); dev.append(np.linalg.norm(ov(comp(us), u)))
    rate = np.log(dev[-1]/dev[-101])/100; rates[f] = (mu_min, rate, np.log(1-eta*mu_min))
    assert mu_min*(1-f) > 0 and abs(rate/rates[f][2]-1) < 0.03
    if f < 1:
        ulow = us; vec = np.linalg.eigh(M)[1]; z = vec[:128, 0]+1j*vec[128:, 0]
        ts = np.linspace(0, 1, 41)
        cut = np.array([128*(m1.F(move(us, t*z), eE)-m1.F(us, eE)) for t in ts])
        assert cut[4] > 0 and cut[-1] < 0
ph0 = m1.phi(us); ph = ph0; last = ph0; smin0 = abs(ov(us, m1.nxt(us))).min()
for it in range(5000):
    u = m1.step(u, eE); now = m1.phi(u); ph += (now-last+pi) % (2*pi)-pi; last = now
    smin = abs(ov(u, m1.nxt(u))).min()
    if smin < 0.7: break
dF = 128*(m1.F(u, eE, ph)-m1.F(us, eE))
assert smin < 0.7 and smin0 > 0.99 and dF < 0 and ph < ph0

print(f"a = {a} A, d = {d0} A, area = {Ar} A^2, Omega = {Om} A^3")
print(f"t1 = {t1} eV, t2 = {t2} eV, delta = {dl} eV, eta = {eta}, probe eE = 1e-4 eV/A")
print(f"e^2 = {e2:.4f} eV A, 4 pi e^2/Omega = {4*pi*e2/Om:.4f} eV/A^2, U = {U0:.4f} eV")
print(f"Eg = {Eg:.4f} eV, hbar^2/2mu = {beta:.3f} eV A^2, mu/m = {hb2m/beta:.4f}")
print(f"zero-field centre: Berry {xbar:.6f} A, slab {xbar_slab:.6f} A")
print(f"Pxx = {Pxx:.6f} A^2/eV, Pnx = {Pnx:.6f} A/eV, Pnn = {Pnn:.6f} 1/eV")
print(f"U Pnn = {U0*Pnn:.4f}, U Pnx^2/(1+U Pnn) = {U0*Pnx**2/(1+U0*Pnn):.6f} A^2/eV")
print(f"eps without local fields = {eps_nlf:.5f}")
print(f"eps with local fields: formula {eps:.5f}, slab {eps_slab:.5f}")
for N in Ns: print(f"N = {N}: eps from minimization = {epsN[N]:.5f}")
print(f"error ratio N=64/128 = {ratio_eps:.3f}, Richardson 128/256 eps = {rich:.5f}")
print(f"symmetric model (t=1.5 eV, d=a/2, N=32): eps U=0 {sym[0]:.5f}, U on {sym[1]:.5f}")
print(f"change of phi/2pi round one overlap zero = {wind:.6f}")
print(f"slopes in dk: oscillator {osc:.4f} eV A, local field {lf:.4f} eV A")
for N in Ns:
    print(f"N = {N}: eEc = {Ec[N]:.6f} eV/A, eEc/dk = {lam[N]:.4f} eV, "
          f"formula {pred[N]:.4f} eV, eEc N a/Eg = {Ec[N]*N*a/Eg:.3f}")
print(f"residual ratio N=128/256 = {ratio_c:.3f}")
print(f"Ec(N=64) = {Ec[64]*1e8/(sc.c*1e-6):.4e} statvolt/cm = {Ec[64]*100:.3f} MV/cm")
print(f"N=128 dk = {dk:.6f} 1/A; asymmetry e(|Ec-|-Ec+)/dk = {asym:.4f} eV")
print(f"  formula {2*lf*dk:.4f} eV, at U=0 {asym0:.1e} eV")
print(f"soft mode N=128: theta/pi = {theta/pi:.4f}, <kappa^2> = {k2:.5f} 1/A^2, "
      f"formula {k2p:.5f} 1/A^2")
for f, (x, y, w_) in rates.items():
    print(f"E = {f} Ec: mu_min = {x:.5f}, log rate/step {y:.5f}, predicted {w_:.5f}")
print(f"0.97 Ec cut along soft mode: max N dF = {cut.max():.5f} eV at t = {ts[cut.argmax()]:.3f}")
print(f"  N dF at t = 1: {cut[-1]:.4f} eV")
print(f"1.03 Ec runaway: min|S| {smin0:.4f} -> {smin:.3f} after {801+it} steps")
print(f"  N dF = {dF:.3f} eV, centre shift = {a*(ph-ph0)/(2*pi):.3f} A")
print("all assertions hold")
```

Printed output:

```
a = 4.0 A, d = 1.6 A, area = 16.0 A^2, Omega = 64.0 A^3
t1 = 2.0 eV, t2 = 1.25 eV, delta = 1.0 eV, eta = 0.5, probe eE = 1e-4 eV/A
e^2 = 14.3996 eV A, 4 pi e^2/Omega = 2.8274 eV/A^2, U = 10.8571 eV
Eg = 2.5000 eV, hbar^2/2mu = 32.000 eV A^2, mu/m = 0.1191
zero-field centre: Berry 0.259683 A, slab 0.259683 A
Pxx = 0.779945 A^2/eV, Pnx = 0.133295 A/eV, Pnn = 0.080160 1/eV
U Pnn = 0.8703, U Pnx^2/(1+U Pnn) = 0.103140 A^2/eV
eps without local fields = 3.20519
eps with local fields: formula 2.91357, slab 2.91357
N = 16: eps from minimization = 2.83664
N = 32: eps from minimization = 2.89312
N = 64: eps from minimization = 2.90838
N = 128: eps from minimization = 2.91227
N = 256: eps from minimization = 2.91325
error ratio N=64/128 = 3.983, Richardson 128/256 eps = 2.91357
symmetric model (t=1.5 eV, d=a/2, N=32): eps U=0 4.45506, U on 4.45506
change of phi/2pi round one overlap zero = -1.000000
slopes in dk: oscillator 6.3246 eV A, local field 1.5475 eV A
N = 16: eEc = 0.203422 eV/A, eEc/dk = 2.0720 eV, formula 2.9690 eV, eEc N a/Eg = 5.208
N = 32: eEc = 0.120323 eV/A, eEc/dk = 2.4512 eV, formula 2.7345 eV, eEc N a/Eg = 6.161
N = 64: eEc = 0.063306 eV/A, eEc/dk = 2.5793 eV, formula 2.6172 eV, eEc N a/Eg = 6.483
N = 128: eEc = 0.031317 eV/A, eEc/dk = 2.5519 eV, formula 2.5586 eV, eEc N a/Eg = 6.414
N = 256: eEc = 0.015509 eV/A, eEc/dk = 2.5277 eV, formula 2.5293 eV, eEc N a/Eg = 6.353
residual ratio N=128/256 = 4.037
Ec(N=64) = 2.1117e+04 statvolt/cm = 6.331 MV/cm
N=128 dk = 0.012272 1/A; asymmetry e(|Ec-|-Ec+)/dk = 0.0392 eV
  formula 0.0380 eV, at U=0 1.0e-04 eV
soft mode N=128: theta/pi = 0.5000, <kappa^2> = 0.00124 1/A^2, formula 0.00121 1/A^2
E = 0.97 Ec: mu_min = 0.03006, log rate/step -0.01515, predicted -0.01515
E = 1.03 Ec: mu_min = -0.03003, log rate/step 0.01491, predicted 0.01491
0.97 Ec cut along soft mode: max N dF = 0.00679 eV at t = 0.425
  N dF at t = 1: -0.1139 eV
1.03 Ec runaway: min|S| 0.9995 -> 0.665 after 1495 steps
  N dF = -2.103 eV, centre shift = -1.755 A
all assertions hold
```
